# Thickness and Critical Strain for Channel Cracks in Brittle Coatings on Polymer: a program that tests the result

```python
# Result under test: a channel crack in a brittle film on a thick elastic
# polymer has driving force G = Z * Ebar * strain^2 * h, with Z independent of h,
# so the critical total strain scales as h^(-1/2): 2 % at 25 nm, 1 % at 100 nm.
# h: film thickness; Ebar = E/(1-nu^2): plane-strain film modulus;
# strain: opening stress / Ebar; Z: number fixed by the elastic constants.
# Lengths are in nm and moduli in GPa, so GPa*nm equals J/m^2.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.constants import e as electron_charge

E_FILM, NU_FILM = 170.0, 0.24
E_POLYMER, NU_POLYMER = 4.0, 0.40
FOIL = 100000.0
H_THIN, H_THICK = 25.0, 100.0
STRAIN_THIN = 0.02
EBAR = E_FILM / (1 - NU_FILM**2)


def graded_edges(length, first, ratio):
    """Edges 0, about first, ..., length; each edge is ratio times the last."""
    n = int(round(np.log(length / first) / np.log(ratio)))
    return np.concatenate([[0.0], length * ratio ** np.arange(-n, 1.0)])


def line_matrices(edges, weight):
    """Weighted integrals of N_i N_j, N_i' N_j' and N_i' N_j, quadratic elements."""
    size = np.diff(edges)
    weight = np.broadcast_to(weight, size.shape)
    nodes = 2 * np.arange(len(size))[:, None] + np.arange(3)
    rows = np.repeat(nodes, 3, axis=1).ravel()
    cols = np.tile(nodes, (1, 3)).ravel()
    mass = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    stiff = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
    mixed = np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6
    total = 2 * len(size) + 1
    result = []
    for scale, local in ((size, mass), (1 / size, stiff), (size**0, mixed)):
        values = ((weight * scale)[:, None] * local.ravel()).ravel()
        result.append(sp.csr_matrix((values, (rows, cols)), shape=(total, total)))
    return result


def elastic_body(h, film, substrate, halvings, ratio=2.0,
                 stretch=None, closed=False, mirror_top=False):
    """Half of a symmetric plane-strain body with a crack through the film at x=0.
    The smallest element at the crack tip is about h / 2**halvings.
    stretch=None: unit traction opens the crack; returns Z.
    stretch=value: the far end is pulled; returns stored energy of the half body.
    mirror_top=True: the film top is a symmetry plane (central crack)."""
    first = h / 2.0**halvings
    x_edges = graded_edges(FOIL, first, ratio)
    below = -graded_edges(FOIL, first, ratio)[::-1]
    above = graded_edges(h, first, ratio)
    y_edges = np.concatenate([below, above[1:]])
    in_film = np.arange(len(y_edges) - 1) >= len(below) - 1

    def stiffness_constants(material):
        young, nu = material
        factor = young / ((1 + nu) * (1 - 2 * nu))
        return factor * (1 - nu), factor * nu, young / (2 * (1 + nu))

    c11, c12, shear = [np.where(in_film, f, s) for f, s in
                       zip(stiffness_constants(film), stiffness_constants(substrate))]
    mx, kx, dx = line_matrices(x_edges, 1.0)
    m11, k11, _ = line_matrices(y_edges, c11)
    _, _, d12 = line_matrices(y_edges, c12)
    ms, ks, ds = line_matrices(y_edges, shear)
    kuu = sp.kron(kx, m11) + sp.kron(mx, ks)
    kvv = sp.kron(mx, k11) + sp.kron(kx, ms)
    kuv = sp.kron(dx, d12.T) + sp.kron(dx.T, ds)
    matrix = sp.bmat([[kuu, kuv], [kuv.T, kvv]]).tocsr()

    nx, ny = mx.shape[0], ms.shape[0]
    count = nx * ny
    tip = 2 * (len(below) - 1)
    left_fixed = np.arange(ny if closed else tip + 1)
    right = (nx - 1) * ny + np.arange(ny)
    flat_row = ny - 1 if mirror_top else 0
    flat = count + np.arange(nx) * ny + flat_row
    fixed = np.concatenate([left_fixed, right, flat])
    free = np.setdiff1d(np.arange(2 * count), fixed)
    move = np.zeros(2 * count)
    if stretch is not None:
        move[right] = stretch * FOIL
    film_mass = line_matrices(y_edges, in_film.astype(float))[0]
    face = np.asarray(film_mass.sum(axis=1)).ravel()
    load = np.zeros(2 * count)
    if stretch is None:
        load[:ny] = face
    rhs = (load - matrix @ move)[free]
    solver = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.01, options=dict(SymmetricMode=True))
    move[free] = solver.solve(rhs)
    if stretch is not None:
        return 0.5 * move @ (matrix @ move)
    ebar = film[0] / (1 - film[1] ** 2)
    return ebar * (face @ move[:ny]) / h**2


def zero_tip_limit(first_value, second_value, third_value):
    """Limit of a sequence whose successive changes shrink by a fixed factor."""
    old_change = second_value - first_value
    new_change = third_value - second_value
    return third_value + new_change**2 / (old_change - new_change)


film = (E_FILM, NU_FILM)
polymer = (E_POLYMER, NU_POLYMER)
soft_polymer = (E_POLYMER / 2, NU_POLYMER)
TIP_LEVELS = (8, 14, 20)

# Benchmark: central Griffith crack in a uniform body, elliptical opening.
z_griffith = elastic_body(H_THICK, film, film, 14, ratio=2**0.5, mirror_top=True)
assert abs(z_griffith / (np.pi / 2) - 1) < 0.005

# Stored energy lost on cracking against the work of the crack opening.
energy_whole = elastic_body(H_THICK, film, polymer, 10, stretch=0.01, closed=True)
energy_cracked = elastic_body(H_THICK, film, polymer, 10, stretch=0.01)
g_energy = 2 * (energy_whole - energy_cracked) / H_THICK
g_opening = elastic_body(H_THICK, film, polymer, 10) * EBAR * 0.01**2 * H_THICK
assert abs(g_energy / g_opening - 1) < 1e-4

# Z for both films on the same foil: the foil thickness is not scaled with h.
raw_thin = [elastic_body(H_THIN, film, polymer, m) for m in TIP_LEVELS]
raw_thick = [elastic_body(H_THICK, film, polymer, m) for m in TIP_LEVELS]
z_thin = zero_tip_limit(*raw_thin)
z_thick = zero_tip_limit(*raw_thick)

# Convergence: a still smaller tip element, then a finer grading of the mesh.
raw_deeper = elastic_body(H_THIN, film, polymer, 26)
limit_shift = zero_tip_limit(raw_thin[1], raw_thin[2], raw_deeper) / z_thin - 1
assert abs(limit_shift) < 0.01
grading_shift = elastic_body(H_THIN, film, polymer, 14, ratio=2**0.5) / raw_thin[1] - 1
assert abs(grading_shift) < 0.02

# The slow convergence belongs to the soft interface, not to cracks in general.
tip_shift_polymer = raw_thin[1] / raw_thin[0] - 1
uniform = [elastic_body(H_THIN, film, film, m, mirror_top=True) for m in (8, 14)]
tip_shift_uniform = uniform[1] / uniform[0] - 1
assert abs(tip_shift_polymer) > 5 * abs(tip_shift_uniform)

assert abs(z_thick / z_thin - 1) < 0.02  # finite foil and mesh
toughness = z_thin * EBAR * STRAIN_THIN**2 * H_THIN
strain_scaling = STRAIN_THIN * np.sqrt(H_THIN / H_THICK)
strain_numeric = np.sqrt(toughness / (z_thick * EBAR * H_THICK))
assert abs(strain_numeric / strain_scaling - 1) < 0.01

# Changed moduli break the prediction.
z_soft = zero_tip_limit(*[elastic_body(H_THICK, film, soft_polymer, m)
                          for m in TIP_LEVELS])
strain_soft = np.sqrt(toughness / (z_soft * EBAR * H_THICK))
assert strain_soft < 0.9 * strain_scaling

# Wide foil: residual strain along the pull only, so it simply adds.
# Narrow strip: contracts sideways when pulled, and its residual strain is
# equal along both in-plane directions.
residual = 0.002
applied_thin = STRAIN_THIN - residual
applied_thick = strain_scaling - residual


def opening_strain(applied):
    return (1 - NU_FILM * NU_POLYMER) * applied + (1 + NU_FILM) * residual


compliance = (np.eye(3) * (1 + NU_FILM) - NU_FILM) / E_FILM
in_plane = np.array([applied_thin + residual, -NU_POLYMER * applied_thin + residual])
stress_hooke = np.linalg.solve(compliance[:2, :2], in_plane)[0]
assert abs(stress_hooke / EBAR - opening_strain(applied_thin)) < 1e-12
strip_applied = brentq(lambda a: opening_strain(a)
                       - opening_strain(applied_thin) / 2, 0, 0.02)
strip_total = strip_applied + residual

# Opposite limit: the film slips at the polymer's shear yield stress on a foil
# taken as rigid. For the 25 nm film at 2 % the slip length is about 72 h, longer
# than the elastic length Ebar*h/Ebar_polymer of about 38 h, so stretching of the
# real foil is not negligible and these values are not predictions for it.
shear_yield = 0.05


def yielded_drive(strain, h):
    """Film energy released minus slip dissipation, per crack area, rigid foil."""
    stress = EBAR * strain
    x = np.linspace(0, stress * h / shear_yield, 4001)
    local = shear_yield * x / h
    slip = cumulative_trapezoid((stress - local) / EBAR, x, initial=0)
    slip = slip[-1] - slip
    released = h * trapezoid((stress**2 - local**2) / EBAR, x)
    return (released - 2 * shear_yield * trapezoid(slip, x)) / h


stress_thin = EBAR * STRAIN_THIN
g_yielded = yielded_drive(STRAIN_THIN, H_THIN)
g_formula = stress_thin**3 * H_THIN / (3 * EBAR * shear_yield)
assert abs(g_yielded / g_formula - 1) < 1e-5
strain_yielded = brentq(lambda s: yielded_drive(s, H_THICK) - g_yielded, 1e-3, 0.02)
assert abs(strain_yielded / (STRAIN_THIN * 4 ** (-1 / 3)) - 1) < 1e-5
slip_length = stress_thin * H_THIN / shear_yield
polymer_stress = E_POLYMER / (1 - NU_POLYMER**2) * applied_thin
expansion_mismatch, temperature_change = 1.5e-5, 30.0
thermal_strain = expansion_mismatch * temperature_change

print(f"film thicknesses: {H_THIN:.0f} and {H_THICK:.0f} nm")
print(f"film Young modulus: {E_FILM:.0f} GPa; Poisson ratio {NU_FILM:.2f}")
print(f"polymer Young modulus: {E_POLYMER:.1f} GPa; Poisson ratio {NU_POLYMER:.2f}")
print(f"foil thickness and half crack spacing: {FOIL/1000:.0f} um")
print(f"plane-strain film modulus: {EBAR:.1f} GPa")
print(f"critical total strain, 25 nm (given): {100*STRAIN_THIN:.2f} %")
print(f"film stress at that strain: {stress_thin:.2f} GPa")
print(f"Griffith central crack Z, numerical: {z_griffith:.4f}")
print(f"Griffith central crack Z, pi/2: {np.pi/2:.4f}")
print(f"G at 1 %, 100 nm, from energy (test mesh): {g_energy:.3f} J/m^2")
print(f"G at 1 %, 100 nm, from opening (test mesh): {g_opening:.3f} J/m^2")
print("raw Z, 25 nm, three tip sizes: " + ", ".join(f"{z:.3f}" for z in raw_thin))
print(f"Z, 25 nm film, extrapolated: {z_thin:.3f}")
print(f"Z, 100 nm film on same foil, extrapolated: {z_thick:.3f}")
print(f"shift of extrapolated Z, smaller tip: {100*limit_shift:.3f} %")
print(f"shift of raw Z, finer grading: {100*grading_shift:.3f} %")
print(f"raw Z shift, first tip refinement, polymer: {100*tip_shift_polymer:.2f} %")
print(f"same shift, uniform body: {100*tip_shift_uniform:.3f} %")
print(f"inferred elastic-model toughness: {toughness:.2f} J/m^2")
print(f"same toughness: {toughness*1e-18/electron_charge:.1f} eV/nm^2")
print(f"critical total strain, 100 nm, scaling: {100*strain_scaling:.3f} %")
print(f"critical total strain, 100 nm, numerical: {100*strain_numeric:.3f} %")
print(f"Z, 100 nm, polymer modulus halved: {z_soft:.3f}")
print(f"critical strain, 100 nm, modulus halved: {100*strain_soft:.3f} %")
print(f"residual tensile strain (chosen): {100*residual:.2f} %")
print(f"applied strain at cracking, 25 nm: {100*applied_thin:.2f} %")
print(f"applied strain at cracking, 100 nm: {100*applied_thick:.2f} %")
print(f"ratio of applied strains: {applied_thin/applied_thick:.3f}")
print(f"narrow strip, 100 nm, applied strain: {100*strip_applied:.3f} %")
print(f"narrow strip, 100 nm, summed strain: {100*strip_total:.3f} %")
print(f"thermal mismatch (rough): {expansion_mismatch:.1e} 1/K")
print(f"temperature change (chosen): {temperature_change:.0f} K")
print(f"thermal strain: {100*thermal_strain:.3f} %")
print(f"polymer shear yield stress (rough): {1000*shear_yield:.0f} MPa")
print(f"remote polymer tension, 25 nm case: {1000*polymer_stress:.0f} MPa")
print(f"plane-strain tensile yield, 2*shear: {2000*shear_yield:.0f} MPa")
print(f"slip length each side, 25 nm, rigid foil: {slip_length/1000:.2f} um")
print(f"G at 2 %, 25 nm, slip on rigid foil: {g_yielded:.2f} J/m^2")
print(f"rigid-foil slip/elastic driving force, 25 nm: {g_yielded/toughness:.2f}")
print(f"critical strain, 100 nm, slip on rigid foil: {100*strain_yielded:.3f} %")
print("all good")
```

It prints:

```
film thicknesses: 25 and 100 nm
film Young modulus: 170 GPa; Poisson ratio 0.24
polymer Young modulus: 4.0 GPa; Poisson ratio 0.40
foil thickness and half crack spacing: 100 um
plane-strain film modulus: 180.4 GPa
critical total strain, 25 nm (given): 2.00 %
film stress at that strain: 3.61 GPa
Griffith central crack Z, numerical: 1.5707
Griffith central crack Z, pi/2: 1.5708
G at 1 %, 100 nm, from energy (test mesh): 21.638 J/m^2
G at 1 %, 100 nm, from opening (test mesh): 21.638 J/m^2
raw Z, 25 nm, three tip sizes: 11.509, 12.596, 12.972
Z, 25 nm film, extrapolated: 13.170
Z, 100 nm film on same foil, extrapolated: 13.162
shift of extrapolated Z, smaller tip: -0.063 %
shift of raw Z, finer grading: 0.334 %
raw Z shift, first tip refinement, polymer: 9.45 %
same shift, uniform body: 0.058 %
inferred elastic-model toughness: 23.76 J/m^2
same toughness: 148.3 eV/nm^2
critical total strain, 100 nm, scaling: 1.000 %
critical total strain, 100 nm, numerical: 1.000 %
Z, 100 nm, polymer modulus halved: 19.819
critical strain, 100 nm, modulus halved: 0.815 %
residual tensile strain (chosen): 0.20 %
applied strain at cracking, 25 nm: 1.80 %
applied strain at cracking, 100 nm: 0.80 %
ratio of applied strains: 2.250
narrow strip, 100 nm, applied strain: 0.763 %
narrow strip, 100 nm, summed strain: 0.963 %
thermal mismatch (rough): 1.5e-05 1/K
temperature change (chosen): 30 K
thermal strain: 0.045 %
polymer shear yield stress (rough): 50 MPa
remote polymer tension, 25 nm case: 86 MPa
plane-strain tensile yield, 2*shear: 100 MPa
slip length each side, 25 nm, rigid foil: 1.80 um
G at 2 %, 25 nm, slip on rigid foil: 43.39 J/m^2
rigid-foil slip/elastic driving force, 25 nm: 1.83
critical strain, 100 nm, slip on rigid foil: 1.260 %
all good
```
